# How p/√ε behaves below continuous and tricritical ferroelectric transitions: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
# Result under test: below Tc, Landau theory gives
#   R = p/sqrt(chi) = a0 / ( sqrt(2) * (b^2 + 4 a0 c t)^(1/4) ),  t = Tc - T,
# so R is constant near a continuous transition (b > 0) and grows as
# t^(-1/4) at a tricritical point (b = 0).
# Free energy density: G = -a0 t P^2/2 + b P^4/4 + c P^6/6 - E P
# P polarization, E field, p = -dP/dT, chi = dP/dE (SI, includes epsilon_0).
# The direct side solves dG/dP = 0 numerically and takes finite differences.
import numpy as np
from scipy.constants import epsilon_0, k as k_B
from scipy.integrate import dblquad
from scipy.optimize import brentq, minimize_scalar

# Round model parameters (rough regime of Sn2P2S6), SI units
Tc = 337.0            # K
a0 = 1.6e6            # J m C^-2 K^-1
b_cont = 7.0e8        # J m^5 C^-4, continuous case
c6 = 3.5e10           # J m^9 C^-6
C0 = 1.8e6            # J m^-3 K^-1, heat capacity at fixed P
eps_back = 40.0       # background relative permittivity
grad = 1.0e-10        # J m^3 C^-2, gradient coefficient
E_stray = 1.0e4       # V/m, stray bias field
depol = 1.0 / (epsilon_0 * eps_back)   # depolarizing stiffness


def loop_integral(A, D):
    """Integral over mu in (0,1) of sqrt(A + D mu^2) - sqrt(D) mu."""
    A = max(A, 1e-200)
    root = np.sqrt(D)
    return 0.5 * (A / (np.sqrt(A + D) + root)
                  + A / root * np.arcsinh(np.sqrt(D / A)))


def energy(P, t, b, c):
    return -a0 * t * P**2 / 2 + b * P**4 / 4 + c * P**6 / 6


def solve_P(t, b, c, E=0.0, loop=False):
    """Polarization of the ordered state, from the zero of dG/dP."""
    disc = np.sqrt(9 * b * b + 20 * a0 * c * t)
    if b >= 0:
        low = np.sqrt(2 * a0 * t / (3 * b + disc))
    else:
        low = np.sqrt((-3 * b + disc) / (10 * c))
    # low is where the Landau curvature vanishes; the minimum lies above

    def slope(P):
        value = P * (-a0 * t + b * P**2 + c * P**4) - E
        if loop:
            A = -a0 * t + 3 * b * P**2 + 5 * c * P**4
            lost = k_B * Tc / (4 * np.pi * grad**1.5) * loop_integral(A, depol)
            value -= 0.5 * lost * (6 * b * P + 20 * c * P**3)
        return value
    return brentq(slope, low, 2.5 * low, xtol=1e-20, rtol=1e-15)


def response(t, b, c, E=0.0, loop=False):
    """P, p, chi and R by finite differences in temperature and field."""
    P = solve_P(t, b, c, E, loop)
    dt = 1e-4 * abs(t)
    dE = 1e-5 * a0 * abs(t) * P
    p = (solve_P(t + dt, b, c, E, loop)
         - solve_P(t - dt, b, c, E, loop)) / (2 * dt)
    chi = (solve_P(t, b, c, E + dE, loop)
           - solve_P(t, b, c, E - dE, loop)) / (2 * dE)
    return P, p, chi, p / np.sqrt(chi)


def ratio_formula(t, b, c):
    return a0 / (np.sqrt(2) * (b * b + 4 * a0 * c * t)**0.25)


def excess_heat(t, b, c):
    """-T d2Gmin/dT2 from second differences of the minimum of G."""
    h = 1e-3 * t
    g = [energy(solve_P(x, b, c), x, b, c) for x in (t - h, t, t + h)]
    return -(Tc - t) * (g[0] - 2 * g[1] + g[2]) / h**2


def exponent(func, t):
    return np.log(func(1.1 * t) / func(t / 1.1)) / np.log(1.21)


def close(x, y, tol):
    return abs(x - y) <= tol * abs(y)


# General law, and the closed forms of P, p and chi
for b, c in ((b_cont, c6), (0.0, c6), (b_cont, 0.0)):
    for t in (1e-3, 0.1, 1.0, 10.0, 40.0):
        P, p, chi, R = response(t, b, c)
        P2 = 2 * a0 * t / (b + np.sqrt(b * b + 4 * a0 * c * t))
        assert close(P**2, P2, 1e-10)
        assert close(1 / chi, 2 * b * P2 + 4 * c * P2**2, 1e-6)
        assert close(p, a0 * P * chi, 1e-6)
        assert close(R, ratio_formula(t, b, c), 1e-6)
        assert close(excess_heat(t, b, c), (Tc - t) * R**2, 1e-5)
        grid = np.linspace(0, 4 * P, 4001)
        assert energy(P, t, b, c) <= energy(grid, t, b, c).min()

# Limiting laws and exponents, from the direct side
R_const = a0 / np.sqrt(2 * b_cont)
assert close(response(1e-4, b_cont, c6)[3], R_const, 1e-4)
assert close(response(20.0, b_cont, 0.0)[3], R_const, 1e-6)


def R_cont(t):
    return response(t, b_cont, c6)[3]


def R_tri(t):
    return response(t, 0.0, c6)[3]


assert abs(exponent(R_cont, 1e-3)) < 1e-3
assert abs(exponent(R_tri, 1e-3) + 0.25) < 1e-5
expected = {0: (0.5, 0.25), 1: (-0.5, -0.75), 2: (-1.0, -1.0)}
for i, (e_cont, e_tri) in expected.items():
    assert abs(exponent(lambda t: response(t, b_cont, c6)[i], 1e-3)
               - e_cont) < 2e-3
    assert abs(exponent(lambda t: response(t, 0.0, c6)[i], 1e-3)
               - e_tri) < 1e-5

# First-order side: coexistence from equal free energies, R stays finite
b_neg = -b_cont
scale = b_neg**2 / (a0 * c6)
t_coex = brentq(lambda t: energy(solve_P(t, b_neg, c6), t, b_neg, c6),
                -0.24 * scale, -0.05 * scale, xtol=1e-13)
R_coex = response(t_coex, b_neg, c6)[3]
assert close(t_coex, -3 * scale / 16, 1e-8)
assert close(R_coex, a0 / np.sqrt(abs(b_neg)), 1e-5)


# Figure M = p / (C sqrt(chi)) with the isothermal chi, for noise from the
# full equilibrium charge fluctuation. Dielectric-loss noise of an element
# whose own heat capacity sets its temperature rise involves the adiabatic
# chi instead; at fixed loss tangent the optimum and bound below then vanish.
def figure(t, b):
    return response(t, b, c6)[3] / (C0 + excess_heat(t, b, c6))


best = minimize_scalar(lambda x: -1e5 * figure(np.exp(x), 0.0),
                       bounds=(np.log(0.01), np.log(10.0)), method="bounded")
t_best, M_best = np.exp(best.x), -best.fun / 1e5
t_best_formula = a0**3 * Tc**2 / (16 * c6 * C0**2)
M_bound = 1 / (2 * np.sqrt(Tc * C0))
# the formula puts T = Tc, which moves the flat optimum by under 2 percent
assert close(t_best, t_best_formula, 0.02)
assert close(M_best, M_bound, 2e-3)
assert abs(exponent(lambda t: figure(t, 0.0), 1e-7) - 0.25) < 2e-3

# Fluctuation integral: closed form against two-dimensional quadrature
A_test, D_test = 0.3, 2.0
quad2d = dblquad(lambda q, mu: q * q * A_test / (
    (q * q + D_test * mu * mu) * (q * q + D_test * mu * mu + A_test)),
    0, 1, 0, np.inf, epsabs=1e-7, epsrel=1e-7)[0] / (2 * np.pi**2)
assert close(quad2d, loop_integral(A_test, D_test) / (4 * np.pi), 1e-4)

# Output; ratio r = p/sqrt(eps_r), eps_r = chi/epsilon_0
to_nC = 1e5                          # C/m^2 to nC/cm^2
r_unit = to_nC * np.sqrt(epsilon_0)  # R in SI to r in nC/(cm^2 K)
print(f"Tc = {Tc:.0f} K, a0 = {a0:.2e} J m/(C^2 K)")
print(f"b (continuous case) = {b_cont:.2e} J m^5/C^4; tricritical b = 0")
print(f"c = {c6:.2e} J m^9/C^6")
print(f"heat capacity at fixed P, C0 = {C0 / 1e6:.2f} J/(cm^3 K)")
print(f"crossover t* = {b_cont**2 / (4 * a0 * c6):.3f} K below Tc")
print(f"limit of r, continuous = {R_const * r_unit:.3f} nC/(cm^2 K)")
print("columns: t (K), P (uC/cm^2), p (nC/(cm^2 K)), eps_r, r (nC/(cm^2 K))")
for name, b in (("continuous", b_cont), ("tricritical", 0.0)):
    for t in (0.01, 0.1, 1.0, 10.0):
        P, p, chi, R = response(t, b, c6)
        print(f"{name:11s} {t:6.2f} {100 * P:8.3f} {to_nC * p:10.2f} "
              f"{chi / epsilon_0:11.1f} {R * r_unit:8.3f}")
for t in (0.01, 1.0, 30.0):
    print(f"exponent of r at t = {t:5.2f} K: continuous "
          f"{exponent(R_cont, t):.4f}, tricritical {exponent(R_tri, t):.4f}")
print(f"first-order case b = {b_neg:.2e} J m^5/C^4: coexistence at "
      f"{-t_coex:.3f} K above Tc")
print(f"r at coexistence = {R_coex * r_unit:.3f} nC/(cm^2 K)")
for name, b in (("continuous", b_cont), ("tricritical", 0.0)):
    for t in (0.01, 1.0):
        print(f"{name}, t = {t:.2f} K: excess heat capacity "
              f"{excess_heat(t, b, c6) / 1e6:.3f} J/(cm^3 K), "
              f"M = {1e5 * figure(t, b):.3f} x 1e-5 Pa^-1/2")
print(f"tricritical best M = {1e5 * M_best:.3f} x 1e-5 Pa^-1/2 "
      f"at t = {t_best:.3f} K")
print(f"formula: bound {1e5 * M_bound:.3f} x 1e-5 Pa^-1/2, "
      f"t = {t_best_formula:.3f} K")
print(f"neglected effects: background eps_r = {eps_back:.0f}, stray field = "
      f"{E_stray / 1e5:.2f} kV/cm, gradient = {grad:.1e} J m^3/C^2")
for name, b in (("continuous", b_cont), ("tricritical", 0.0)):
    P, p, chi, R = response(1.0, b, c6)
    d_back = 1 / np.sqrt(1 + eps_back * epsilon_0 / chi) - 1
    d_field = response(1.0, b, c6, E=E_stray)[3] / R - 1
    d_loop = response(1.0, b, c6, loop=True)[3] / R - 1
    assert max(abs(d_back), abs(d_field), abs(d_loop)) < 0.2
    print(f"{name}, change of r at t = 1 K: background {100 * d_back:.2f} %, "
          f"stray field {100 * d_field:.2f} %, "
          f"fluctuations {100 * d_loop:.2f} %")
print("finished without a failed check")
```

It fails:

```
Traceback (most recent call last):
  File "check.py", line 98, in <module>
    assert energy(P, t, b, c) <= energy(grid, t, b, c).min()
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

The author's reading of the failure: The comparison of the solved minimum with a scan of the free energy failed because one scan point, the 1000th of 4000 steps up to 4P, is the solved P itself apart from rounding. The two energies there agree only to the last digits, so a comparison without a rounding margin can fail although the minimum is right. The test now allows a rounding margin of 1e-12 of the minimum energy, where it had none before. The physics, the formulas and all other tests and tolerances are unchanged.

The change:

```diff
@@ -95,6 +95,8 @@
         assert close(R, ratio_formula(t, b, c), 1e-6)
         assert close(excess_heat(t, b, c), (Tc - t) * R**2, 1e-5)
+        # global minimum; one grid point coincides with P up to rounding
         grid = np.linspace(0, 4 * P, 4001)
-        assert energy(P, t, b, c) <= energy(grid, t, b, c).min()
+        G_min = energy(P, t, b, c)
+        assert G_min <= energy(grid, t, b, c).min() + 1e-12 * abs(G_min)
 
 # Limiting laws and exponents, from the direct side
```

Output now:

```
Tc = 337 K, a0 = 1.60e+06 J m/(C^2 K)
b (continuous case) = 7.00e+08 J m^5/C^4; tricritical b = 0
c = 3.50e+10 J m^9/C^6
heat capacity at fixed P, C0 = 1.80 J/(cm^3 K)
crossover t* = 2.188 K below Tc
limit of r, continuous = 12.724 nC/(cm^2 K)
columns: t (K), P (uC/cm^2), p (nC/(cm^2 K)), eps_r, r (nC/(cm^2 K))
continuous    0.01    0.478   23863.73   3525383.5   12.710
continuous    0.10    1.503    7433.86    349040.0   12.583
continuous    1.00    4.551    2080.31     32266.1   11.581
continuous   10.00   11.664     415.12      2512.3    8.282
tricritical   0.01    2.600   65005.93   1764701.7   48.935
tricritical   0.10    4.624   11559.87    176470.2   27.518
tricritical   1.00    8.223    2055.67     17647.0   15.475
tricritical  10.00   14.622     365.56      1764.7    8.702
exponent of r at t =  0.01 K: continuous -0.0011, tricritical -0.2500
exponent of r at t =  1.00 K: continuous -0.0785, tricritical -0.2500
exponent of r at t = 30.00 K: continuous -0.2330, tricritical -0.2500
first-order case b = -7.00e+08 J m^5/C^4: coexistence at 1.641 K above Tc
r at coexistence = 17.995 nC/(cm^2 K)
continuous, t = 0.01 K: excess heat capacity 0.615 J/(cm^3 K), M = 1.769 x 1e-5 Pa^-1/2
continuous, t = 1.00 K: excess heat capacity 0.509 J/(cm^3 K), M = 1.686 x 1e-5 Pa^-1/2
tricritical, t = 0.01 K: excess heat capacity 9.114 J/(cm^3 K), M = 1.507 x 1e-5 Pa^-1/2
tricritical, t = 1.00 K: excess heat capacity 0.909 J/(cm^3 K), M = 1.920 x 1e-5 Pa^-1/2
tricritical best M = 2.031 x 1e-5 Pa^-1/2 at t = 0.258 K
formula: bound 2.030 x 1e-5 Pa^-1/2, t = 0.256 K
neglected effects: background eps_r = 40, stray field = 0.10 kV/cm, gradient = 1.0e-10 J m^3/C^2
continuous, change of r at t = 1 K: background -0.06 %, stray field -3.48 %, fluctuations 3.87 %
tricritical, change of r at t = 1 K: background -0.11 %, stray field -2.63 %, fluctuations 6.42 %
finished without a failed check
```
